# Piezoelectric Stiffening of Acoustic Waves and the [110] Shear Wave in GaAs, part 3

Strain-induced bound charge stiffens sound in a piezoelectric insulator. For direction $\mathbf n$, density $\rho$, velocity $v$ and polarization $\mathbf U$,

$$\rho v^2U_i=\Gamma_{ik}U_k,\qquad\Gamma_{ik}=C^E_{ijkl}n_jn_l+\frac{4\pi\,\gamma_i\gamma_k}{\mathbf n\cdot\varepsilon\cdot\mathbf n}.\tag{6}$$

$\Gamma^E$ is the first term; $\beta=4\pi/(\mathbf n\cdot\varepsilon\cdot\mathbf n)$. Eigenvalues $\lambda_m$ of $\Gamma^E$ become $\lambda'_m$, each at or below the next $\lambda_m$, with

$$\sum_m(\lambda_m'-\lambda_m)=\beta|\boldsymbol\gamma|^2 .\tag{10}$$

In zincblende $\boldsymbol\gamma=2e_{14}(n_yn_z,n_zn_x,n_xn_y)$; $A=4\pi e_{14}^2/\varepsilon$, $C_{44}^D=C_{44}+A$. Along [110] the unstiffened moduli are $(C_{11}-C_{12})/2$, $C_{44}$, $(C_{11}+C_{12})/2+C_{44}$. Only the second, polarized along [001] with shear $u'$, shifts:

$$E=-\frac{4\pi e_{14}}{\varepsilon}u' .\tag{2}$$

$$\rho v^2=C_{44}(1+K^2),\qquad K^2=\frac{4\pi e_{14}^2}{\varepsilon C_{44}}.\tag{3}$$

Along [111] the longitudinal modulus $(C_{11}+2C_{12}+4C_{44})/3$ gains $\tfrac43A$. Retardation is measured by $\xi=\varepsilon v^2/c^2$; $\rho_f$ is free charge density. Units are Gaussian; in eV, Å, $e$, $4\pi\to180.95$ eV Å.

For rigid ions, with clamped-ion tensor $C^0$, strain coupling $\Lambda$, optical force constant $\kappa$ (longitudinal $\kappa_L$), sublattice charge $z$, cell volume $\Omega$ and electronic constant $\varepsilon_\infty$,

$$C^E=C^0-\frac{\Lambda^T\kappa^{-1}\Lambda}{\Omega},\qquad e=-\frac{z\,\kappa^{-1}\Lambda}{\Omega},\qquad\varepsilon=\varepsilon_\infty+\frac{4\pi z^2\kappa^{-1}}{\Omega}.\tag{7}$$

$$\frac{\omega_{LO}^2}{\omega_{TO}^2}=\frac{\kappa_L}{\kappa}=1+\frac{4\pi z^2}{\Omega\varepsilon_\infty\kappa}=\frac{\varepsilon}{\varepsilon_\infty},\tag{8}$$

Electrons may add a direct term $e^0$ to $e$.

The test is a model zincblende lattice: edge 6.0 Å, $\Omega=54.0$ Å$^3$, charges $\pm2.0$, $\varepsilon_\infty=4.0$, masses 60 and 80 u, springs $k_1=6.0$, $k_2=1.5$ eV/Å$^2$. Static calculation gave $C^0_{44}=0.79047$, $C_{44}=0.55904$, $C_{11}=1.30697$, $C_{12}=0.79047$, $A=0.08306$, $C_{44}^D=0.64209$ eV/Å$^3$, $|e_{14}|=0.05351$ $e$/Å$^2$, $\varepsilon=6.239$.

Independently, ions of masses $M_\kappa$, charges $z_\kappa$ and pair energies $V_{\kappa\kappa'}$, displaced as $e^{i\mathbf q\cdot\mathbf r}$, have the force-constant matrix

$$\Phi_{\kappa\alpha,\kappa'\beta}(\mathbf q)=T^{\kappa\kappa'}_{\alpha\beta}(\mathbf q)-\delta_{\kappa\kappa'}\sum_{\kappa''}T^{\kappa\kappa''}_{\alpha\beta}(0),\qquad T^{\kappa\kappa'}_{\alpha\beta}(\mathbf q)=-\sum_{\mathbf r\neq0}\partial_\alpha\partial_\beta V_{\kappa\kappa'}(\mathbf r)\,e^{i\mathbf q\cdot\mathbf r},$$

where $\mathbf r$ runs over the vectors from an ion $\kappa$ to the ions $\kappa'$ (as a subscript $\kappa$ labels ions). The squared frequencies are the eigenvalues of $\Phi/\sqrt{M_\kappa M_{\kappa'}}$. The Coulomb part is split as $1/r=\operatorname{erfc}(\alpha r)/r+\operatorname{erf}(\alpha r)/r$. The smooth second piece has the Fourier transform $4\pi e^{-k^2/4\alpha^2}/k^2$, the operator $-\partial_\alpha\partial_\beta$ becomes $k_\alpha k_\beta$, and Poisson summation turns its lattice sum into a sum over $\mathbf k=\mathbf q+\mathbf G$. The term $\mathbf G=0$ tends for small $q$ to

$$\frac{4\pi z_\kappa z_{\kappa'}}{\Omega\,\varepsilon_\infty}\,n_\alpha n_\beta .\tag{11}$$

This is minus the force $z_\kappa\mathbf E$ per unit displacement of sublattice $\kappa'$, in the field $\mathbf E=-4\pi\mathbf n(\mathbf n\cdot\mathbf P)/\varepsilon_\infty$ of the polarization $\mathbf P=\sum_{\kappa'}z_{\kappa'}\mathbf u_{\kappa'}/\Omega$. Subtracting (11) removes the macroscopic field and leaves all local Coulomb forces in place. The values of $\rho\,\omega^2/q^2$ for the three acoustic branches, extrapolated to $q\to0$, are in eV/Å$^3$:

| direction | lattice, full | lattice, without (11) |
|---|---|---|
| [100] | 0.55904, 0.55904, 1.30697 | 0.55904, 0.55904, 1.30697 |
| [110] | 0.25825, 0.64209, 1.60776 | 0.25825, 0.55904, 1.60776 |
| [111] | 0.35851, 0.35851, 1.81876 | 0.35851, 0.35851, 1.70802 |
| [123] | 0.31308, 0.52877, 1.66625 | 0.30854, 0.49741, 1.61910 |

The full column agrees with the eigenvalues of $\Gamma$, and the last column with those of $\Gamma^E$, both built from the static tensors; the largest deviation relative to the formula is $4.8\times10^{-10}$. The agreement of the last column tests the causal claim that the stiffening comes from the macroscopic longitudinal field. Two wrong readings are required to fail and do: $\varepsilon_\infty$ in the denominator along [110], and $C_{44}^D$ along [100]. The optical branches of the same matrix give $\omega_{LO}^2/\omega_{TO}^2=1.55977$, equal to $\varepsilon/\varepsilon_\infty=1.55977$ from the static road, which tests (8).

The table also displays the rules derived above. Along [111] the longitudinal shift is $1.81876-1.70802=0.11074$, against $\tfrac43\times0.08306=0.11075$. Along [123], $\mathbf n=(1,2,3)/\sqrt{14}$ gives $|\boldsymbol\gamma|^2=4e_{14}^2(36+9+4)/196=e_{14}^2$, so (10) predicts a total shift $A$. The three shifts are $0.00454+0.03136+0.04715=0.08305$, equal to $0.08306$ within rounding, and each stiffened value lies below the next unstiffened one.

In this model the stiffening has a mechanical reading. For the [110] wave the internal displacement driven by $\Lambda S$ points along $(S_4,S_5,S_6)\parallel\mathbf n$, so it is resisted by the longitudinal force constant $\kappa_L$ in place of $\kappa$, and the modulus is $C^0_{44}-\Lambda^2/(\Omega\kappa_L)$. Its excess over $C_{44}$ is, by (7) and (8),

$$\frac{\Lambda^2}{\Omega}\,\frac{\kappa_L-\kappa}{\kappa\,\kappa_L}=\frac{\Lambda^2}{\Omega\kappa^2}\cdot\frac{4\pi z^2}{\Omega\varepsilon_\infty}\cdot\frac{\varepsilon_\infty}{\varepsilon}=\frac{4\pi e_{14}^2}{\varepsilon}.$$

Numerically the relaxation $0.79047-0.55904=0.23143$ is cut to $0.23143/1.55977=0.14837$, and $0.79047-0.14837=0.64210$, the [110] entry within rounding. The field hinders the sublattices from relaxing. This reading holds for rigid ions, where $e^0=0$.

### GaAs along [110]

The inputs are recalled rough sizes, good to two figures and not computed here: $C_{11}\approx0.74$, $C_{12}\approx0.33$, $C_{44}\approx0.37$ eV/Å$^3$, $|e_{14}|\approx0.010\ e$/Å$^2$, $\varepsilon\approx13$ and $\rho\approx3.2$ u/Å$^3$. A modulus in eV/Å$^3$ divided by a density in u/Å$^3$ is in eV/u, and $\sqrt{\text{eV/u}}=98.227$ Å/ps. Extra digits are carried below so that small differences can be followed; they say nothing about the accuracy of the absolute values.

The unstiffened moduli are $(0.74-0.33)/2=0.205$, $0.370$ and $(0.74+0.33)/2+0.37=0.905$ eV/Å$^3$, with velocities 24.86, 33.401 and 52.24 Å/ps. The middle one is $98.227\times\sqrt{0.37/3.2}$, and since $0.370>0.205$ the wave polarized along [001] is the fast transverse wave. The stiffening is

$$A=\frac{180.95\times0.010^2}{13}=0.001392\ \text{eV/Å}^3,\qquad K^2=\frac{0.001392}{0.37}=3.762\times10^{-3}.$$

The modulus becomes 0.371392 eV/Å$^3$. From (3),

$$\frac{\Delta v}{v_0}=\sqrt{1+K^2}-1=\frac{K^2}{2}-\frac{K^4}{8}+\dots,$$

where the first term is $1.8810\times10^{-3}$ and the full expression $1.8792\times10^{-3}$. Then $\Delta v=33.401\times1.8792\times10^{-3}=0.0628$ Å/ps, or 6.28 m/s, and the stiffened velocity is 33.464 Å/ps, or 3346 m/s. Diagonalizing the full matrix confirms this shift, the polarization along [001] and the unchanged values of the other two waves, and $K^2$ evaluated in atomic units agrees with its SI evaluation.

Moving $e_{14}$, $\varepsilon$ and $C_{44}$ by half a unit of their last figure spreads $\Delta v/v_0$ from $1.6\times10^{-3}$ to $2.2\times10^{-3}$. This range reflects rounding alone and is not the uncertainty of the material constants. The result to quote is $\Delta v/v_0\approx2\times10^{-3}$, about 0.06 Å/ps. Half a unit in the last figure of $C_{44}$ changes $v_0$ by the fraction $\tfrac12\times0.005/0.37\approx0.007$, more than the shift itself, so with these inputs the shift has meaning as a difference for one set of constants and not as a correction to an absolute velocity. Two such comparisons are simple: the fast transverse wave along [110] against the transverse wave along [100], whose velocity ratio is $\sqrt{1+K^2}$, and an insulating sample against a screened one with the same $C_{44}$ and $\rho$.

For the longitudinal wave along [111] the modulus goes from 0.96000 to 0.96186 eV/Å$^3$. The absolute gain $\tfrac43A$ is larger than along [110], but the modulus it is divided by is larger still, and $\Delta v/v=9.7\times10^{-4}$.

The long-wavelength and quasi-static assumptions hold with a wide margin at 1 GHz; whether the crystal counts as insulating depends on its carriers and is treated in the next section. The wavelength is $3.3\times10^4$ Å, far above atomic spacings. The parameter $\xi$ is $1.6\times10^{-9}$, and for this particular wave the retardation correction vanishes because $\mathbf D=0$. At a shear $u'=10^{-4}$ the field (2) has magnitude $180.95\times0.010\times10^{-4}/13=1.4\times10^{-5}$ V/Å.

### Free carriers

Mobile carriers can neutralize the bound charge. Take a cubic crystal with a local ohmic current and diffusion, $\mathbf J=\sigma_c\mathbf E-D_c\nabla\rho_f$, and let the carriers couple to the wave through the electric field alone. A local current needs a carrier mean free path short against the wavelength, and a constant $\sigma_c$ needs the carrier density to change little from its mean $n_0$, which limits the amplitude of the wave. For a longitudinal field of amplitude $E$, continuity gives $(-i\omega+D_cq^2)\rho_f=-iq\sigma_cE$. Diffusion is neglected from here on. This needs $D_cq^2\ll\omega$ and, for the small velocity shift that remains when the frequency $\omega_c$ defined below is much larger than $\omega$, the stricter condition $D_cq^2\ll\omega^2/\omega_c$. Then $\rho_f=q\sigma_cE/\omega$. Gauss's law $iq\,\mathbf n\cdot\mathbf D=4\pi\rho_f$, multiplied by $-i/q$, becomes $\mathbf n\cdot\mathbf D+4\pi i\sigma_cE/\omega=0$. This is the insulating condition with

$$\varepsilon\to\varepsilon\Big(1+\frac{i\omega_c}{\omega}\Big),\qquad\omega_c=\frac{4\pi\sigma_c}{\varepsilon}.$$

For the [110] wave at real $q$, with $\omega_0=q\sqrt{C_{44}/\rho}$, $x=\omega_0/\omega_c$ and $\omega=\omega_0(1+\delta)$, equation (3) turns into

$$(1+\delta)^2=1+K^2g\big(x(1+\delta)\big),\qquad g(y)=\frac{1}{1+i/y}=\frac{y}{y+i}.$$

At first order in $K^2$, $\delta_1=\tfrac12K^2g(x)$ with $g(x)=x(x-i)/(1+x^2)$, so

$$\frac{\Delta v}{v_0}\simeq\frac{K^2}{2}\frac{x^2}{1+x^2},\qquad\frac{\operatorname{Im}\omega}{\omega_0}\simeq-\frac{K^2}{2}\frac{x}{1+x^2}.\tag{12}$$

For $x\to\infty$ the carriers cannot follow and the insulating shift $K^2/2$ returns. For $x\to0$ they short out the field and $v\to v_0$, the limit $\varepsilon\to\infty$ met earlier. The negative imaginary part is damping; relative to $\omega_0$ it is largest at $x=1$. Without diffusion, equation (6) thus needs $\omega\gg\omega_c$. In SI $\omega_c=\sigma_c/(\epsilon_0\varepsilon)$, and with $\varepsilon\approx13$ the condition $\omega_c=\omega$ at 1 GHz corresponds to a resistivity of about 1.4 Ω m. Neglecting diffusion requires $D_c\ll v^2/\omega$, about $2\times10^{-3}$ m$^2$/s for this wave at 1 GHz, which electrons in GaAs at room temperature, with $D_c$ of order $10^{-2}$ m$^2$/s as a recalled size, do not meet. Keeping $D_c$, continuity gives $\rho_f=q\sigma_cE/(\omega+iD_cq^2)$, the replacement becomes $\varepsilon\to\varepsilon[1+i\omega_c/(\omega+iD_cq^2)]$, and (6) needs $\omega_c\ll|\omega+iD_cq^2|$. Since this modulus is at least $\omega$ for real $\omega$, a resistivity well above 1.4 Ω m is sufficient for the full shift, and with diffusion the crossover moves to lower resistivity. With $\sigma_c=en_0\mu_c$ the relative change of the carrier density is $q\mu_c|E|/|\omega+iD_cq^2|$. For electrons in GaAs at room temperature, with a recalled mobility $\mu_c\approx0.85$ m$^2$/V s, the shear $u'=10^{-4}$ used above gives a potential $E/q\approx0.07$ V, about three times $k_BT/e$, and a relative change above one at 1.4 Ω m. The linear results of this section then need strains much smaller than $10^{-4}$; at $10^{-6}$ the change is a few per cent.

The numerical check finds the eigenvalues of the time evolution of displacement, velocity and free charge, and requires agreement with the first of (12) to within $K^4$. For $x=0.1$, 1 and 10 the eigenvalues give $1.8608\times10^{-5}$, $9.4138\times10^{-4}$ and $1.8608\times10^{-3}$, against $1.8624\times10^{-5}$, $9.4050\times10^{-4}$ and $1.8624\times10^{-3}$ from (12).

The digits at $x=0.1$ and $x=10$ repeat in both sets. For (12) the reason is that $x^2/(1+x^2)$ equals $0.01/1.01$ and $1/1.01$. For the eigenvalues the second order is needed. Collecting terms in $K^4$ gives $2\delta_2+\delta_1^2=K^2xg'(x)\,\delta_1$. Since $g'=i/(x+i)^2$ and $1-g=i/(x+i)$, one has $xg'=g(1-g)$, and

$$\delta_2=K^4\Big[\frac{g^2(1-g)}{4}-\frac{g^2}{8}\Big]=K^4\Big(\frac{g^2}{8}-\frac{g^3}{4}\Big).$$

From $(x-i)^2=x^2-1-2ix$ and $\operatorname{Re}(x-i)^3=x^3-3x$,

$$\operatorname{Re}g^2=\frac{x^2(x^2-1)}{(1+x^2)^2},\qquad\operatorname{Re}g^3=\frac{x^4(x^2-3)}{(1+x^2)^3}.$$

Over the common denominator $8(1+x^2)^3$ the numerator is $x^2[(x^4-1)-2x^2(x^2-3)]=x^2(-x^4+6x^2-1)$. Dividing by $\operatorname{Re}\delta_1$ and writing $-x^4+6x^2-1=8x^2-(1+x^2)^2$,

$$\frac{\operatorname{Re}\delta_2}{\operatorname{Re}\delta_1}=\frac{K^2}{4}\Big[\frac{8x^2}{(1+x^2)^2}-1\Big].$$

This ratio is unchanged under $x\to1/x$, which accounts for the repeated digits at this order. The bracket lies between $-1$ and $+1$, so the second-order term is at most $K^2/4$ relative to the first-order shift. At $x=1$ the bracket is $+1$ and the correction is $\tfrac14\times3.762\times10^{-3}\times9.4050\times10^{-4}=8.8\times10^{-7}$, which is the difference between $9.4138\times10^{-4}$ and $9.4050\times10^{-4}$. For $x\to\infty$ the bracket is $-1$ and the correction is $-K^4/8$, the second term in the expansion of $\sqrt{1+K^2}-1$.

## Computed results

```
full Maxwell, last triclinic case: error(c)/error(2c) = 4.003
model inputs: a=6.0 A, Z=2.0 e, eps_inf=4.0, k1=6.0, k2=1.5 eV/A^2, masses 60.0, 80.0 u
model: cell volume 54.0 A^3, Coulomb energy -9.0788 eV, bond tension -0.8736 eV/A
model: K=5.9863 eV/A^2, |Lambda|=8.6495 eV/A, clamped C44=0.79047 eV/A^3
model: C11=1.30697, C12=0.79047, C44=0.55904 eV/A^3
model: |e14|=0.05351 e/A^2, eps=6.2391
model: 4 pi e14^2/eps=0.08306 eV/A^3, K2=0.1486, C44^D=0.64209 eV/A^3
[100] rho v^2 eV/A^3, lattice: 0.55904 0.55904 1.30697 | formula: 0.55904 0.55904 1.30697
[100] rho v^2 eV/A^3, lattice without macroscopic field: 0.55904 0.55904 1.30697
[110] rho v^2 eV/A^3, lattice: 0.25825 0.64209 1.60776 | formula: 0.25825 0.64209 1.60776
[110] rho v^2 eV/A^3, lattice without macroscopic field: 0.25825 0.55904 1.60776
[111] rho v^2 eV/A^3, lattice: 0.35851 0.35851 1.81876 | formula: 0.35851 0.35851 1.81876
[111] rho v^2 eV/A^3, lattice without macroscopic field: 0.35851 0.35851 1.70802
[123] rho v^2 eV/A^3, lattice: 0.31308 0.52877 1.66625 | formula: 0.31308 0.52877 1.66625
[123] rho v^2 eV/A^3, lattice without macroscopic field: 0.30854 0.49741 1.61910
model: largest relative lattice-formula deviation 4.8e-10
model: (w_LO/w_TO)^2=1.55977, eps/eps_inf=1.55977
GaAs rough inputs: C11=0.74, C12=0.33, C44=0.37 eV/A^3
GaAs rough inputs: |e14|=0.010 e/A^2, eps=13, rho=3.2 u/A^3
KE=14.3996 eV A, 4 pi KE=180.95 eV A, sqrt(eV/u)=98.227 A/ps
[110] unstiffened rho v^2 (slow T, fast T, L): 0.20500 0.37000 0.90500 eV/A^3
[110] unstiffened v (slow T, fast T, L): 24.86 33.401 52.24 A/ps
4 pi e14^2/eps = 0.001392 eV/A^3, stiffened modulus = 0.371392 eV/A^3
K2 = 3.76198e-03, K2/2 = 1.8810e-03, dv/v exact = 1.8792e-03
fast T stiffened v = 33.464 A/ps = 3346 m/s
fast T dv = 0.0628 A/ps = 6.28 m/s
dv/v range from input rounding: 1.61e-03 to 2.18e-03
[111] L: rho v^2 = 0.96000 -> 0.96186 eV/A^3, dv/v = 9.662e-04
eps v^2/c^2 = 1.62e-09
longitudinal field at shear strain 1e-4: 1.392e-05 V/A
omega/omega_c=0.1: dv/v eigenvalue 1.8608e-05, first-order formula 1.8624e-05
omega/omega_c=1.0: dv/v eigenvalue 9.4138e-04, first-order formula 9.4050e-04
omega/omega_c=10.0: dv/v eigenvalue 1.8608e-03, first-order formula 1.8624e-03
resistivity with omega_c = omega at 1 GHz: 1.38 ohm m
wavelength of the fast T wave at 1 GHz: 3.346e+04 A
```
